# The KKR condition from multiple scattering, and its silent channels: test program

```python
"""KKR condition det(t^-1 - g(k,E)) = 0 for non-overlapping spherical wells.

Rydberg atomic units: (-Laplacian + V) psi = E psi, E = kappa^2,
lengths in bohr, energies in Ry. With real harmonics Y_L:
  t_l = -exp(i delta_l) sin(delta_l) / kappa    (single-site scattering)
  g_LL'(k,E): expansion, about one site, of waves sent out by all others
  A = g - i kappa                              (Hermitian at real E)
so the condition is det(kappa cot(delta_l) + A) = 0. Channels with
sin(delta_l) = 0 leave the determinant. Independent reference: plane waves.
"""
import numpy as np
from math import factorial
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf, lpmv, spherical_jn, spherical_yn

LMAX = 4
a, R0, V0 = 6.0, 2.8, 0.8
unit = 2 * np.pi / a
k_frac = np.array([0.10, 0.25, 0.40])
k = unit * k_frac
volume = a**3
RY_EV = physical_constants["Rydberg constant times hc in eV"][0]


def degrees(lmax):
    return np.array([l for l in range(lmax + 1) for _ in range(2 * l + 1)])


def harmonics(vectors, lmax):
    """Real orthonormal harmonics, rows ordered l, then m = -l..l."""
    x, y, z = vectors.T
    cos_theta = z / np.sqrt(x * x + y * y + z * z)
    phi = np.arctan2(y, x)
    out = np.empty(((lmax + 1)**2, len(vectors)))
    for l in range(lmax + 1):
        for m in range(l + 1):
            norm = np.sqrt((2 * l + 1) / (4 * np.pi)
                           * factorial(l - m) / factorial(l + m))
            p = norm * lpmv(m, l, cos_theta)
            if m == 0:
                out[l * l + l] = p
            else:
                out[l * l + l + m] = np.sqrt(2) * p * np.cos(m * phi)
                out[l * l + l - m] = np.sqrt(2) * p * np.sin(m * phi)
    return out


def integer_grid(n):
    s = np.arange(-n, n + 1)
    return np.array(np.meshgrid(s, s, s, indexing="ij")).reshape(3, -1).T


# Angular quadrature and integrals of three harmonics
ct, wt = np.polynomial.legendre.leggauss(16)
ph = 2 * np.pi * np.arange(32) / 32
CT, PH = [q.ravel() for q in np.meshgrid(ct, ph, indexing="ij")]
ST = np.sqrt(1 - CT**2)
directions = np.column_stack([ST * np.cos(PH), ST * np.sin(PH), CT])
w_ang = np.repeat(wt, 32) * 2 * np.pi / 32
ldeg, lbig = degrees(LMAX), degrees(2 * LMAX)
Y_small = harmonics(directions, LMAX)
Y_large = harmonics(directions, 2 * LMAX)
pairs = (Y_small[:, None, :] * Y_small[None, :, :]).reshape(-1, len(w_ang))
gaunt = ((pairs * w_ang) @ Y_large.T).reshape(len(ldeg), len(ldeg), -1)

# Energy-independent parts of the Ewald sums
eta = np.sqrt(np.pi) / a
K_ew = k + unit * integer_grid(5)
K2_ew = np.sum(K_ew**2, axis=1)
KY = harmonics(K_ew, 2 * LMAX) * np.sqrt(K2_ew)[None, :]**lbig[:, None]
sites = integer_grid(4)
sites = a * sites[np.any(sites != 0, axis=1)]
dist = np.linalg.norm(sites, axis=1)
bloch = np.exp(-1j * sites @ k)
xg, wg = np.polynomial.legendre.leggauss(60)
xi, w_xi = eta * (3 + 2 * xg), 2 * eta * wg
RY = harmonics(sites, 2 * LMAX) * (2 * dist)[None, :]**lbig[:, None] * bloch
site_part = (RY @ np.exp(-np.outer(dist**2, xi**2))
             * xi[None, :]**(2 * lbig[:, None]))


def structure(E):
    """Structure constants g_LL'(k,E) by Ewald summation."""
    kap = np.sqrt(complex(E))
    gauss = np.exp((E - K2_ew) / (4 * eta**2)) / (E - K2_ew)
    D = 4 * np.pi / volume * 1j**lbig * (KY @ gauss)
    D = D - 2 / np.sqrt(np.pi) * (-1.0)**lbig * (
        site_part @ (w_xi * np.exp(E / (4 * xi**2))))
    D = D / kap**lbig
    origin = (1j * kap / (4 * np.pi) * (1 + erf(1j * kap / (2 * eta)))
              + eta * np.exp(E / (4 * eta**2)) / (2 * np.pi**1.5))
    D[0] += np.sqrt(4 * np.pi) * origin
    turn = 1j**ldeg
    return (4 * np.pi * turn[:, None] * turn.conj()[None, :]
            * (gaunt @ ((-1j)**lbig * D)))


def radial_series(l, E, depth):
    """Regular solution (r/R0)^l sum_n c_n (r/R0)^(2n) inside the well."""
    c = np.zeros(45)
    c[0] = 1.0
    v, e = depth * R0**2, E * R0**2
    for n in range(1, len(c)):
        s = (e + v) * c[n - 1]
        if n > 1:
            s -= 2 * v * c[n - 2]
        if n > 2:
            s += v * c[n - 3]
        c[n] = -s / (2 * n * (2 * n + 2 * l + 1))
    return c


def phase_shift(l, E, depth=V0):
    c = radial_series(l, E, depth)
    kap = np.sqrt(E)
    x = kap * R0
    P = c.sum()
    dP = np.sum((l + 2 * np.arange(len(c))) * c) / R0
    s = P * kap * spherical_jn(l, x, True) - dP * spherical_jn(l, x)
    q = P * kap * spherical_yn(l, x, True) - dP * spherical_yn(l, x)
    return np.arctan2(s, q)


free = np.sort(K2_ew)
poles = free[free < 1.5]


def secular(E, active):
    """Real KKR determinant, free of its poles at free-electron energies."""
    kap = np.sqrt(E)
    idx = np.flatnonzero(np.isin(ldeg, active))
    A = structure(E)[np.ix_(idx, idx)] - 1j * kap * np.eye(len(idx))
    shift = {l: phase_shift(l, E) for l in active}
    d = np.array([shift[l] for l in ldeg[idx]])
    M = np.diag(np.cos(d)) + A * (np.sin(d) / kap)[None, :]
    return np.linalg.det(M).real * np.prod(E - poles)


E_LOW, E_HIGH = 0.05, 1.0


def kkr_levels(active):
    grid = np.linspace(E_LOW, E_HIGH, 58)
    f = [secular(E, active) for E in grid]
    return np.array([brentq(secular, grid[i], grid[i + 1], args=(active,),
                            xtol=1e-13)
                     for i in range(len(grid) - 1) if f[i] * f[i + 1] < 0])


# Test: structure constants against a direct sum of outgoing waves
kap_c = 0.6 + 0.9j
rho = 0.3 * a
g_c = structure(kap_c**2)
shifted = (rho * directions[:, None, :] + sites[None, :, :]).reshape(-1, 3)
z = kap_c * np.linalg.norm(shifted, axis=1)
hankel = [-1j * np.exp(1j * z) / z]
hankel.append(hankel[0] * (1 / z - 1j))
for l in range(1, LMAX):
    hankel.append((2 * l + 1) / z * hankel[l] - hankel[l - 1])
Y_shifted = harmonics(shifted, LMAX)
j_rho = np.array([spherical_jn(int(l), kap_c * rho) for l in ldeg])
err_g = 0.0
for col, l in enumerate(ldeg):
    wave = -1j * kap_c * hankel[l] * Y_shifted[col]
    field = wave.reshape(len(directions), -1) @ bloch
    projected = (Y_small * w_ang) @ field
    diff = np.max(np.abs(projected - j_rho * g_c[:, col]))
    err_g = max(err_g, diff / np.max(np.abs(projected)))
assert err_g < 1e-7, err_g
del shifted, z, hankel, Y_shifted, wave

# Plane-wave reference for the same potential
G = integer_grid(8)
G = G[np.linalg.norm(G + k_frac, axis=1) <= 7.2]
K = k + unit * G
K_len = np.linalg.norm(K, axis=1)
xr, wr = np.polynomial.legendre.leggauss(80)
r, w_r = R0 * (xr + 1) / 2, R0 * wr / 2
V_r = -V0 * (1 - (r / R0)**2)**2
G2 = np.sum(G**2, axis=1)
sep2 = G2[:, None] + G2[None, :] - 2 * G @ G.T
q_all = unit * np.sqrt(np.arange(sep2.max() + 1))
V_q = 4 * np.pi / volume * (
    spherical_jn(0, np.outer(q_all, r)) @ (w_r * r**2 * V_r))
kinetic = np.diag(K_len**2)
pw_all = eigh(kinetic + V_q[sep2], eigvals_only=True,
              subset_by_index=[0, 9])
pw = pw_all[(pw_all > E_LOW) & (pw_all < E_HIGH)]


def channel_potential(l):
    """Plane-wave matrix of the well acting on partial wave l = 0 or 1."""
    J = spherical_jn(l, np.outer(K_len, r))
    angle = 1.0 if l == 0 else 3 * (K @ K.T) / np.outer(K_len, K_len)
    return 4 * np.pi / volume * angle * ((J * (w_r * r**2 * V_r)) @ J.T)


# Test: full local potential, with increasing channel number
table = [kkr_levels(list(range(n + 1))) for n in range(LMAX + 1)]
full = table[-1]
assert pw_all[0] > E_LOW and len(full) == len(pw), (full, pw)
# The tolerance allows for the omitted channels l > LMAX.
assert np.max(np.abs(full - pw)) < 3e-5, full - pw
assert abs(full[0] - pw[0]) < 3e-6
assert abs(table[2][0] - pw[0]) < 0.1 * abs(table[0][0] - pw[0])

# Test: t_l from its defining integral, and the Hermitian separation
E1 = full[0]
kap1 = np.sqrt(E1)
deltas = np.array([phase_shift(l, E1) for l in range(LMAX + 1)])
err_t = 0.0
for l, d in enumerate(deltas):
    c = radial_series(l, E1, V0)
    inside = (r / R0)**l * np.polynomial.polynomial.polyval((r / R0)**2, c)
    edge = np.exp(1j * d) * (np.cos(d) * spherical_jn(l, kap1 * R0)
                             - np.sin(d) * spherical_yn(l, kap1 * R0))
    t_int = np.sum(w_r * r**2 * spherical_jn(l, kap1 * r) * V_r
                   * inside) * edge / c.sum()
    t_formula = -np.exp(1j * d) * np.sin(d) / kap1
    err_t = max(err_t, abs(t_int / t_formula - 1))
assert err_t < 1e-6, err_t
g1 = structure(E1)
A1 = g1 - 1j * kap1 * np.eye(len(ldeg))
err_h = np.max(np.abs(A1 - A1.conj().T)) / np.max(np.abs(A1))
assert err_h < 1e-9, err_h

# Test: potentials acting on one partial wave need only that block
H_s = kinetic + channel_potential(0)
V_p = channel_potential(1)
e_s, vec_s = eigh(H_s, subset_by_index=[0, 1])
e_p = eigh(kinetic + V_p, eigvals_only=True, subset_by_index=[0, 1])
kkr_s, kkr_p = table[0][:2], kkr_levels([1])[:2]
assert np.max(np.abs(kkr_s - e_s)) < 2e-6, kkr_s - e_s
assert np.max(np.abs(kkr_p - e_p)) < 2e-6, kkr_p - e_p

# Test: silent channels carry the predicted, nonzero amplitudes
Es = kkr_s[0]
kap_s = np.sqrt(Es)
g_s = structure(Es)
x = kap_s * R0
amp = g_s[:, 0] * np.array([spherical_jn(int(l), x) for l in ldeg])
amp[0] += -1j * kap_s * (spherical_jn(0, x) + 1j * spherical_yn(0, x))
Y_K = harmonics(K, 2)
amp_pw = np.array([1j**int(l) * np.sum(vec_s[:, 0] * Y_K[i]
                   * spherical_jn(int(l), K_len * R0))
                   for i, l in enumerate(degrees(2))])
ratio, ratio_pw = amp[1:9] / amp[0], amp_pw[1:9] / amp_pw[0]
assert np.max(np.abs(ratio - ratio_pw)) < 1e-4
p_weight, p_weight_pw = [np.linalg.norm(q[:3]) for q in (ratio, ratio_pw)]
assert p_weight > 0.01

# Test: a weak p phase shift changes the level linearly
weak = 0.01
e_weak = eigh(H_s + weak * V_p, eigvals_only=True,
              subset_by_index=[0, 0])[0]
shift_pw = e_weak - e_s[0]


def s_condition(E):
    q = np.sqrt(E)
    return q / np.tan(phase_shift(0, E)) + structure(E)[0, 0].real


h = 1e-5
slope = (s_condition(Es + h) - s_condition(Es - h)) / (2 * h)
delta_weak = phase_shift(1, Es, weak * V0)
coupling = np.sum(np.abs(g_s[0, 1:4])**2)
shift_kkr = np.tan(delta_weak) / kap_s * coupling / slope
assert abs(shift_kkr / shift_pw - 1) < 0.02, (shift_kkr, shift_pw)

print(f"Lattice constant a = {a:.1f} bohr; well radius R0 = {R0:.1f} bohr")
print(f"Well depth V0 = {V0:.1f} Ry")
print("k in units of 2 pi/a:", k_frac)
print(f"Plane waves in reference calculation: {len(K)}")
print("Lowest free-electron energies (Ry):", np.round(free[:5], 6))
print("Lowest two KKR levels (Ry) as channels are added:")
for n, levels in enumerate(table):
    print(f"  lmax={n}, size {(n + 1)**2:2d}: "
          f"{levels[0]:.7f}  {levels[1]:.7f}")
print(f"All levels between {E_LOW:.2f} and {E_HIGH:.2f} Ry:")
for n, (e_kkr, e_pw) in enumerate(zip(full, pw), 1):
    print(f"  band {n}: KKR lmax=4 {e_kkr:.7f} Ry; "
          f"plane waves {e_pw:.7f} Ry")
print(f"Lowest KKR level = {E1 * RY_EV:.5f} eV")
print(f"At this level kappa = {kap1:.6f} 1/bohr")
for l, d in enumerate(deltas):
    print(f"  phase shift delta_{l} = {d:.6e} rad")
print(f"  kappa cot(delta_0) = {kap1 / np.tan(deltas[0]):.6f} 1/bohr")
print(f"  A_00 = {A1[0, 0].real:.6f} 1/bohr")
print(f"  Im g_00 = {g1[0, 0].imag:.6f} 1/bohr")
print("Potential acting on s waves only, 1 x 1 KKR:")
for e_kkr, e_pw in zip(kkr_s, e_s):
    print(f"  KKR {e_kkr:.7f} Ry; plane waves {e_pw:.7f} Ry")
print(f"  lowest root: kappa cot(delta_0) = "
      f"{kap_s / np.tan(phase_shift(0, Es)):.6f} 1/bohr")
print(f"  lowest root: A_00 = {g_s[0, 0].real:.6f} 1/bohr")
print(f"  silent p / s amplitude at R0: KKR {p_weight:.6f}, "
      f"plane waves {p_weight_pw:.6f}")
print("Potential acting on p waves only, 3 x 3 KKR:")
for e_kkr, e_pw in zip(kkr_p, e_p):
    print(f"  KKR {e_kkr:.7f} Ry; plane waves {e_pw:.7f} Ry")
print(f"Weak p potential added to s-only model, factor {weak:.2f}:")
print(f"  delta_1 = {delta_weak:.6e} rad")
print(f"  sum |A_0p|^2 = {coupling:.6f} 1/bohr^2")
print(f"  d(kappa cot(delta_0)+A_00)/dE = {slope:.5f} 1/(bohr Ry)")
print(f"  level shift: linear KKR {shift_kkr:.5e} Ry, "
      f"plane waves {shift_pw:.5e} Ry")
print(f"Relative error, g against direct lattice sum: {err_g:.1e}")
print(f"Relative error, t_l against its integral: {err_t:.1e}")
print(f"Relative non-Hermitian part of A: {err_h:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Lattice constant a = 6.0 bohr; well radius R0 = 2.8 bohr
Well depth V0 = 0.8 Ry
k in units of 2 pi/a: [0.1  0.25 0.4 ]
Plane waves in reference calculation: 1567
Lowest free-electron energies (Ry): [0.254965 0.474289 0.803276 1.022601 1.132263]
Lowest two KKR levels (Ry) as channels are added:
  lmax=0, size  1: 0.1496446  0.4227979
  lmax=1, size  4: 0.1415446  0.3938294
  lmax=2, size  9: 0.1409105  0.3915782
  lmax=3, size 16: 0.1408747  0.3914751
  lmax=4, size 25: 0.1408738  0.3914703
All levels between 0.05 and 1.00 Ry:
  band 1: KKR lmax=4 0.1408738 Ry; plane waves 0.1408737 Ry
  band 2: KKR lmax=4 0.3914703 Ry; plane waves 0.3914701 Ry
  band 3: KKR lmax=4 0.7087332 Ry; plane waves 0.7087313 Ry
  band 4: KKR lmax=4 0.9471276 Ry; plane waves 0.9471231 Ry
Lowest KKR level = 1.91669 eV
At this level kappa = 0.375332 1/bohr
  phase shift delta_0 = 8.715458e-01 rad
  phase shift delta_1 = 2.296941e-02 rad
  phase shift delta_2 = 4.062473e-04 rad
  phase shift delta_3 = 4.802264e-06 rad
  phase shift delta_4 = 3.905213e-08 rad
  kappa cot(delta_0) = 0.315657 1/bohr
  A_00 = -0.271363 1/bohr
  Im g_00 = 0.375332 1/bohr
Potential acting on s waves only, 1 x 1 KKR:
  KKR 0.1496446 Ry; plane waves 0.1496446 Ry
  KKR 0.4227979 Ry; plane waves 0.4227979 Ry
  lowest root: kappa cot(delta_0) = 0.326330 1/bohr
  lowest root: A_00 = -0.326330 1/bohr
  silent p / s amplitude at R0: KKR 0.620100, plane waves 0.620099
Potential acting on p waves only, 3 x 3 KKR:
  KKR 0.2376896 Ry; plane waves 0.2376896 Ry
  KKR 0.4471429 Ry; plane waves 0.4471429 Ry
Weak p potential added to s-only model, factor 0.01:
  delta_1 = 2.025591e-04 rad
  sum |A_0p|^2 = 0.703784 1/bohr^2
  d(kappa cot(delta_0)+A_00)/dE = -5.47016 1/(bohr Ry)
  level shift: linear KKR -6.73691e-05 Ry, plane waves -6.73545e-05 Ry
Relative error, g against direct lattice sum: 1.4e-10
Relative error, t_l against its integral: 5.5e-13
Relative non-Hermitian part of A: 6.9e-16
ALL CHECKS PASSED
```
